# Beta-Hydride Elimination Enthalpy and the Weak β C–H Bond of Ethyl: test program

```python
"""
Result under test, for M-C2H5 -> M-H + C2H4 in the gas phase:
    dH = D(M-C) + D_beta - D(M-H)
D(M-C), D(M-H): enthalpies for breaking the two metal bonds.
D_beta: enthalpy of C2H5 -> C2H4 + H.
Claim: D_beta is small because the pi bond of ethylene forms;
D_beta is close to D(C2H5-H) - E_pi, with E_pi the cost of twisting
ethylene by 90 degrees. Energies are in eV per molecule.
Geometries and frequencies: HF/3-21G. Energies: MP2/6-31G**.
"""
import os
for name in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[name] = "1"
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, mp, mcscf, hessian, lib

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
HARTREE_J = const.physical_constants["Hartree energy"][0]
BOHR = const.physical_constants["Bohr radius"][0]
BOHR_ANG = BOHR / const.angstrom
K_EV = const.k / const.e
KJ_MOL = const.e * const.N_A / 1000.0


def run_hf(symbols, xyz, spin=0, basis="3-21g", guess=None):
    """Hartree-Fock at coordinates in bohr; unrestricted for open shells."""
    atoms = [(s, tuple(float(c) for c in r)) for s, r in zip(symbols, xyz)]
    ecp = {"Sn": "def2-svp"} if "Sn" in symbols else {}
    mol = gto.M(atom=atoms, unit="Bohr", spin=spin, basis=basis,
                ecp=ecp, verbose=0)
    mf = scf.UHF(mol) if spin else scf.RHF(mol)
    mf.conv_tol = 1e-9
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def cartesian_hessian(mf):
    h = mf.Hessian().kernel()
    n = 3 * mf.mol.natm
    h = np.asarray(h).transpose(0, 2, 1, 3).reshape(n, n)
    return 0.5 * (h + h.T)


def relax(symbols, xyz_angstrom, spin=0):
    """Relax from a close starting geometry. Returns the coordinates, the
    Hessian at the start, and the largest shift of a coordinate (bohr)."""
    start = np.array(xyz_angstrom, float) / BOHR_ANG
    x = start.copy()
    mf = run_hf(symbols, x, spin)
    first = cartesian_hessian(mf)
    h = first.copy()
    g = mf.nuc_grad_method().kernel().ravel()
    for _ in range(10):
        if np.abs(g).max() < 1e-3:
            break
        w, v = np.linalg.eigh(h)
        step = -v @ ((v.T @ g) / np.maximum(np.abs(w), 0.03))
        step *= min(1.0, 0.3 / np.abs(step).max())
        x = x + step.reshape(-1, 3)
        mf = run_hf(symbols, x, spin, guess=mf.make_rdm1())
        g_new = mf.nuc_grad_method().kernel().ravel()
        y = g_new - g
        hs = h @ step
        if y @ step > 1e-10 and step @ hs > 1e-10:
            h += np.outer(y, y) / (y @ step) - np.outer(hs, hs) / (step @ hs)
        g = g_new
    assert np.abs(g).max() < 1e-3
    return x, first, np.abs(x - start).max()


def mp2_energy(symbols, xyz, spin=0, basis="6-31g**"):
    """Frozen cores: carbon 1s, and tin 4s and 4p outside its ECP."""
    mf = run_hf(symbols, xyz, spin, basis)
    frozen = symbols.count("C") + 4 * symbols.count("Sn")
    pt = mp.MP2(mf, frozen=frozen or None)
    pt.kernel()
    return float(pt.e_tot) * HARTREE, mf


def species(symbols, xyz, hess, energy, linear=False, free_rotor=False):
    """Collect vibrational quanta, mass and moments of inertia."""
    mol = gto.M(atom=[(s, tuple(r)) for s, r in zip(symbols, xyz)],
                unit="Bohr", spin=None, basis="sto-3g", verbose=0)
    mass = mol.atom_mass_list(isotope_avg=True) * const.atomic_mass
    m3 = np.repeat(mass, 3)
    h = hess * HARTREE_J / BOHR**2
    w2 = np.linalg.eigvalsh(h / np.sqrt(np.outer(m3, m3)))
    skip = (5 if linear else 6) + int(free_rotor)
    assert np.all(w2[skip:] > 0)
    quanta = const.hbar * np.sqrt(w2[skip:]) / const.e
    r = np.asarray(xyz) * BOHR
    r = r - mass @ r / mass.sum()
    inertia = sum(m * ((p @ p) * np.eye(3) - np.outer(p, p))
                  for m, p in zip(mass, r))
    return dict(E=energy, quanta=quanta, linear=linear, rotor=free_rotor,
                mass=mass.sum(), moments=np.linalg.eigvalsh(inertia))


def enthalpy(s, T, scale=1.0):
    kT = K_EV * T
    q = scale * s["quanta"]
    rotation = 1.0 if s["linear"] else 1.5
    return (s["E"] + np.sum(q / 2 + q / np.expm1(q / kT))
            + (2.5 + rotation + 0.5 * s["rotor"]) * kT)


def log_partition(s, T):
    """Log of the standard-pressure partition function per molecule.
    Symmetry numbers are left out: they do not affect the slope in T."""
    kT_J, kT = const.k * T, K_EV * T
    out = 1.5 * np.log(2 * np.pi * s["mass"] * kT_J / const.h**2)
    out += np.log(kT_J / const.bar)
    unit = 8 * np.pi**2 * kT_J / const.h**2
    if s["linear"]:
        out += np.log(unit * s["moments"][-1])
    else:
        out += 0.5 * np.log(np.pi) + 0.5 * np.sum(np.log(unit * s["moments"]))
    q = s["quanta"]
    out -= np.sum(q / (2 * kT) + np.log(-np.expm1(-q / kT)))
    return out - s["E"] / kT


def ring(radius, z, start):
    a = np.radians(start + np.array([0.0, 120.0, 240.0]))
    return [[radius * np.cos(t), radius * np.sin(t), z] for t in a]


# Starting geometries in angstrom
sym_ethane = ["C", "C"] + ["H"] * 6
sym_ethyl = ["C", "C"] + ["H"] * 5
sym_ethene = ["C", "C"] + ["H"] * 4
start_ethane = ([[0, 0, 0.771], [0, 0, -0.771]]
                + ring(1.013, 1.156, 0) + ring(1.013, -1.156, 60))
start_ethyl = ([[0, 0, 0.75], [0, 0, -0.75], [0.06, 0.924, 1.294],
                [0.06, -0.924, 1.294]] + ring(1.013, -1.136, 0))
start_ethene = [[0, 0, 0.6575], [0, 0, -0.6575], [0, 0.912, 1.225],
                [0, -0.912, 1.225], [0, 0.912, -1.225], [0, -0.912, -1.225]]

x_ethane, hess_ethane, shift_1 = relax(sym_ethane, start_ethane)
x_ethyl, hess_ethyl, shift_2 = relax(sym_ethyl, start_ethyl, 1)
x_ethene, hess_ethene, shift_3 = relax(sym_ethene, start_ethene)
x_h2, hess_h2, shift_4 = relax(["H", "H"], [[0, 0, 0], [0, 0, 0.735]])
largest_shift = max(shift_1, shift_2, shift_3, shift_4) * BOHR_ANG


def twisted(length):
    """Turn one CH2 group of ethylene by 90 degrees; set C-C in angstrom."""
    x = x_ethene.copy()
    stretch = length / BOHR_ANG - (x[0, 2] - x[1, 2])
    for i in (0, 2, 3):
        x[i, 2] += stretch / 2
    for i in (1, 4, 5):
        x[i] = [-x[i, 1], x[i, 0], x[i, 2] - stretch / 2]
    return x


# Relax the C-C length of the twisted triplet with a parabola
lengths = np.array([1.42, 1.47, 1.52])
scan = [run_hf(sym_ethene, twisted(r), 2).e_tot for r in lengths]
curve = np.polyfit(lengths - lengths[1], np.array(scan) - scan[1], 2)
best_length = lengths[1] - curve[1] / (2 * curve[0])
assert curve[0] > 0 and lengths[0] < best_length < lengths[2]
x_twist = twisted(best_length)

E_ethane, _ = mp2_energy(sym_ethane, x_ethane)
E_ethyl, big_ethyl = mp2_energy(sym_ethyl, x_ethyl, 1)
E_ethene, big_ethene = mp2_energy(sym_ethene, x_ethene)
E_twist, _ = mp2_energy(sym_ethene, x_twist, 2)
E_h2, _ = mp2_energy(["H", "H"], x_h2)
E_h = run_hf(["H"], [[0, 0, 0]], 1, "6-31g**").e_tot * HARTREE

# Electronic test of the pi-bond explanation
De_ethane = E_ethyl + E_h - E_ethane
De_beta = E_ethene + E_h - E_ethyl
De_beta_hf = (big_ethene.e_tot - big_ethyl.e_tot) * HARTREE + E_h
De_no_pi = E_twist + E_h - E_ethyl
E_pi = E_twist - E_ethene
# Twisting energy against the gap of two C-H bond energies; the margin
# allows for the unequal surroundings of the two C-H bonds.
assert abs(E_pi - (De_ethane - De_beta)) < 0.35
assert De_beta < 0.5 * De_ethane

# Singlet-triplet splitting of twisted ethylene: two electrons, two orbitals
mol_t = run_hf(sym_ethene, x_twist, 2).mol
rohf = scf.ROHF(mol_t)
rohf.kernel()
assert rohf.converged
cas = mcscf.CASCI(rohf, 2, (1, 1))
cas.fcisolver.nroots = 4
cas.kernel()
levels = np.sort(np.asarray(cas.e_tot, float)) * HARTREE
splitting = levels[1] - levels[0]
assert splitting < 0.1 * E_pi

# Enthalpies with vibration, rotation and translation
ethane = species(sym_ethane, x_ethane, hess_ethane, E_ethane)
ethyl = species(sym_ethyl, x_ethyl, hess_ethyl, E_ethyl, free_rotor=True)
ethene = species(sym_ethene, x_ethene, hess_ethene, E_ethene)
h2 = species(["H", "H"], x_h2, hess_h2, E_h2, linear=True)


def h_atom(T):
    return E_h + 2.5 * K_EV * T


def d_beta(T, scale=1.0):
    return enthalpy(ethene, T, scale) + h_atom(T) - enthalpy(ethyl, T, scale)


def d_ethane(T):
    return enthalpy(ethyl, T) + h_atom(T) - enthalpy(ethane, T)


def d_h2(T):
    return 2 * h_atom(T) - enthalpy(h2, T)


T_ref, T_process = 298.15, 700.0


def log_K(T):
    return (log_partition(ethene, T) + log_partition(h2, T)
            - log_partition(ethane, T))


# Hydrogen in place of M: slope of the direct equilibrium against the cycle
slopes, cycles = [], []
for T in (T_ref, T_process):
    dT = 0.2
    slope = K_EV * T**2 * (log_K(T + dT) - log_K(T - dT)) / (2 * dT)
    cycle = d_ethane(T) + d_beta(T) - d_h2(T)
    assert abs(slope - cycle) < 1e-4
    slopes.append(slope)
    cycles.append(cycle)

# Tin-ethyl example: rough round bond enthalpies at the reference temperature
D_SnC, D_SnH = 2.8, 3.3
D_b = d_beta(T_ref)
D_e = d_ethane(T_ref)
dH = D_SnC + D_b - D_SnH
dH_wrong = D_SnC + D_e - D_SnH

# Direct closed-shell energy of H3Sn-C2H5 -> SnH4 + C2H4
r_SnC, r_SnH = 2.17, 1.71
c0, c1 = x_ethane[0], x_ethane[1]
u = (x_ethane[2] - c0) / np.linalg.norm(x_ethane[2] - c0)
e1 = -(c1 - c0) + ((c1 - c0) @ u) * u
e1 /= np.linalg.norm(e1)
e2 = np.cross(u, e1)
tetra = [u / 3 + np.sqrt(8) / 3 * (np.cos(a) * e1 + np.sin(a) * e2)
         for a in np.radians([0.0, 120.0, 240.0])]
tin = c0 + r_SnC / BOHR_ANG * u
x_tin_ethyl = ([c0, c1] + [x_ethane[i] for i in range(3, 8)] + [tin]
               + [tin + r_SnH / BOHR_ANG * d for d in tetra])
sym_tin_ethyl = ["C", "C"] + ["H"] * 5 + ["Sn"] + ["H"] * 3
x_stannane = ([np.zeros(3)]
              + [r_SnH / BOHR_ANG * d for d in tetra + [-u]])
tin_basis = {"Sn": "def2-svp", "C": "6-31g*", "H": "6-31g*"}
E_te, _ = mp2_energy(sym_tin_ethyl, x_tin_ethyl, basis=tin_basis)
E_st, _ = mp2_energy(["Sn"] + ["H"] * 4, x_stannane, basis=tin_basis)
E_et, _ = mp2_energy(sym_ethene, x_ethene, basis="6-31g*")
dE_direct = E_st + E_et - E_te
# Margin: rough inputs, idealized geometry, no vibrations on this side.
assert abs(dE_direct - dH) < 0.5
assert abs(dE_direct - dH_wrong) > 1.5


def cc_length(x):
    return np.linalg.norm(x[0] - x[1]) * BOHR_ANG


print("C-C length (HF/3-21G), angstrom")
print(f"  ethane                          {cc_length(x_ethane):.3f}")
print(f"  ethyl radical                   {cc_length(x_ethyl):.3f}")
print(f"  planar ethylene                 {cc_length(x_ethene):.3f}")
print(f"  twisted triplet ethylene        {cc_length(x_twist):.3f}")
print("Largest coordinate shift between frequency")
print(f"  and relaxed geometry, angstrom  {largest_shift:.3f}")
print("Electronic energies (MP2/6-31G**), eV")
print(f"  C-H bond of ethane              {De_ethane:.3f}")
print(f"  beta C-H bond of ethyl          {De_beta:.3f}")
print(f"  same bond, pi bond prevented    {De_no_pi:.3f}")
print(f"  pi energy from twisting         {E_pi:.3f}")
print(f"  ethane minus beta C-H energy    {De_ethane - De_beta:.3f}")
print(f"  mismatch of the two pi values   {E_pi-De_ethane+De_beta:.3f}")
print(f"  twisted singlet-triplet gap     {splitting:.3f}")
print(f"Ethyl radical <S^2> (pure: 0.75)  {big_ethyl.spin_square()[0]:.3f}")
print(f"Bond enthalpies at {T_ref:.2f} K, eV")
print(f"  C-H bond of ethane              {D_e:.3f}")
print(f"  beta C-H bond of ethyl          {D_b:.3f}")
print(f"  H-H bond                        {d_h2(T_ref):.3f}")
print(f"beta C-H bond of ethyl, kJ/mol    {D_b * KJ_MOL:.1f}")
print(f"beta / ethane C-H ratio           {D_b / D_e:.3f}")
print("Test with H as M: C2H6 -> C2H4 + H2, eV")
for T, s, c in zip((T_ref, T_process), slopes, cycles):
    print(f"  {T:.2f} K: van 't Hoff {s:.5f}, cycle {c:.5f}")
print("Tin-ethyl example, eV (first two: rough inputs)")
print(f"  Sn-C bond enthalpy              {D_SnC:.1f}")
print(f"  Sn-H bond enthalpy              {D_SnH:.1f}")
print(f"  elimination enthalpy            {dH:.2f}")
print(f"  with ethane C-H value (wrong)   {dH_wrong:.2f}")
print(f"  saving against Sn-C homolysis   {D_SnC - dH:.2f}")
print(f"elimination enthalpy, kJ/mol      {dH * KJ_MOL:.0f}")
print("Direct check H3Sn-C2H5 -> SnH4 + C2H4")
print("  (MP2; def2-SVP on Sn, 6-31G* on C and H)")
print(f"  assumed Sn-C, Sn-H, angstrom    {r_SnC:.2f}, {r_SnH:.2f}")
print(f"  electronic reaction energy, eV  {dE_direct:.2f}")
print("Changes in beta C-H energy, eV")
print(f"  heating to {T_process:.0f} K                {d_beta(T_process)-D_b:+.3f}")
print(f"  frequencies lowered by 10 %     {d_beta(T_ref, 0.9)-D_b:+.3f}")
print(f"  whole MP2 correlation part      {De_beta-De_beta_hf:+.3f}")
print("every check passed")
```

Running it gives:

```
C-C length (HF/3-21G), angstrom
  ethane                          1.542
  ethyl radical                   1.507
  planar ethylene                 1.315
  twisted triplet ethylene        1.472
Largest coordinate shift between frequency
  and relaxed geometry, angstrom  0.013
Electronic energies (MP2/6-31G**), eV
  C-H bond of ethane              4.607
  beta C-H bond of ethyl          1.664
  same bond, pi bond prevented    4.590
  pi energy from twisting         2.926
  ethane minus beta C-H energy    2.942
  mismatch of the two pi values   -0.017
  twisted singlet-triplet gap     0.054
Ethyl radical <S^2> (pure: 0.75)  0.762
Bond enthalpies at 298.15 K, eV
  C-H bond of ethane              4.214
  beta C-H bond of ethyl          1.492
  H-H bond                        4.136
beta C-H bond of ethyl, kJ/mol    143.9
beta / ethane C-H ratio           0.354
Test with H as M: C2H6 -> C2H4 + H2, eV
  298.15 K: van 't Hoff 1.56978, cycle 1.56978
  700.00 K: van 't Hoff 1.63053, cycle 1.63053
Tin-ethyl example, eV (first two: rough inputs)
  Sn-C bond enthalpy              2.8
  Sn-H bond enthalpy              3.3
  elimination enthalpy            0.99
  with ethane C-H value (wrong)   3.71
  saving against Sn-C homolysis   1.81
elimination enthalpy, kJ/mol      96
Direct check H3Sn-C2H5 -> SnH4 + C2H4
  (MP2; def2-SVP on Sn, 6-31G* on C and H)
  assumed Sn-C, Sn-H, angstrom    2.17, 1.71
  electronic reaction energy, eV  1.36
Changes in beta C-H energy, eV
  heating to 700 K                +0.040
  frequencies lowered by 10 %     +0.020
  whole MP2 correlation part      -0.197
every check passed
```
